# Capacitor lifetime under triangular and square bipolar cycling: verification in Python

```python
"""Lifetime ratio of triangular to square bipolar cycling at equal peak field.

Damage rate: r = r0*exp(g*|E|).  Peak exponent: x = g*Ep.
Result under test: R = t_triangle/t_square = x/(1-exp(-x)).
Waveforms are functions of phase (0 to 1), normalized to peak field Ep.
Example: hafnium zirconium oxide capacitor with rough, chosen parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def triangle(phase):
    return 2 / np.pi * np.arcsin(np.sin(2 * np.pi * phase))


def square(phase):
    return np.where(np.sin(2 * np.pi * phase) >= 0, 1.0, -1.0)


def ratio_formula(x):
    return x / -np.expm1(-x)


def mean_relative_rate(wave, x):
    """Period average of the rate divided by the rate at peak field."""
    return quad(lambda s: float(np.exp(x * (abs(wave(s)) - 1))), 0, 1,
                points=[0.25, 0.5, 0.75], epsabs=1e-13, epsrel=1e-11)[0]


def ratio_from_waveforms(x):
    return mean_relative_rate(square, x) / mean_relative_rate(triangle, x)


def time_to_failure(wave, x, period, peak_rate=0.01, steps=400):
    """RK4 solution of dD/dt=(1+4D)*r(t), from D=0 to failure at D=1."""
    phase = np.arange(2 * steps + 1) / (2 * steps)
    rate = (peak_rate * np.exp(x * (np.abs(wave(phase)) - 1))).tolist()
    h, damage, k = period / steps, 0.0, 0
    while True:
        i = 2 * (k % steps)
        k1 = rate[i] * (1 + 4 * damage)
        k2 = rate[i + 1] * (1 + 4 * (damage + h * k1 / 2))
        k3 = rate[i + 1] * (1 + 4 * (damage + h * k2 / 2))
        k4 = rate[i + 2] * (1 + 4 * (damage + h * k3))
        new = damage + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if new >= 1:
            return h * (k + (1 - damage) / (new - damage))
        damage, k = new, k + 1


def ratio_for_law(relative_rate):
    """Ratio for any rate law of u=|E|/Ep, averaged over a linear ramp."""
    return relative_rate(1.0) / quad(relative_rate, 0, 1, epsabs=1e-13,
                                     epsrel=1e-10, limit=200)[0]


# Main result from the time-domain definition, including both limits.
for test_x in (0.01, 0.5, 3.0, 10.0, 20.0):
    assert abs(ratio_from_waveforms(test_x) / ratio_formula(test_x) - 1) < 1e-7
small_x = 0.01
assert abs(ratio_from_waveforms(small_x)
           - (1 + small_x / 2 + small_x**2 / 12)) < 1e-7
assert abs(ratio_from_waveforms(20.0) - 20.0) < 1e-5

x = 10.0
R = ratio_from_waveforms(x)

# Uniform distribution of absolute field and concentration of damage.
phase = (np.arange(200000) + 0.5) / 200000
tri = triangle(phase)
for level in (0.1, 0.37, 0.9):
    assert abs(np.mean(np.abs(tri) < level) - level) < 1e-4
weights = np.exp(x * (np.abs(tri) - 1))
top_share = weights[np.abs(tri) > 0.9].sum() / weights.sum()
assert abs(top_share - np.expm1(-x / 10) / np.expm1(-x)) < 1e-4

# Self-accelerating damage, followed to failure at two frequencies.
simulated = []
for period in (1.0, 0.5):
    life_s = time_to_failure(square, x, period)
    life_t = time_to_failure(triangle, x, period)
    assert abs(life_t - ratio_formula(x) * life_s) < period / 2
    simulated.append(life_t / life_s)

# Example parameters.
thickness_nm, peak_MVcm, temperature = 10.0, 3.0, 300.0
frequency, square_life, attempt_rate = 1e5, 1e4, 1e13
kB_eV = const.k / const.e
kT = kB_eV * temperature
gamma = x / peak_MVcm                      # cm/MV
dipole_nm = gamma * 1e-8 * kT * 1e9        # dipole divided by e, in nm
r0 = np.exp(-x) / square_life
barrier = kT * np.log(attempt_rate / r0)
peak_barrier = barrier - dipole_nm * peak_MVcm * 0.1
triangle_life = R * square_life

# Same exponent calculated in atomic units.
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
field_unit = const.physical_constants["atomic unit of electric field"][0]
field_au = peak_MVcm * 1e8 / field_unit
x_au = dipole_nm * 1e-9 / bohr * field_au / (kT / hartree_eV)
assert abs(x_au - x) < 1e-6

# Finite linear edges occupying a fraction of the period.
edge = 0.1
trapezoid = np.clip(tri / edge, -1, 1)
edge_ratio = np.mean(np.exp(x * (np.abs(trapezoid) - 1))) / weights.mean()
assert abs(edge_ratio - ((1 - edge) * R + edge)) < 1e-4

# Extra damage at polarization reversal, counted cycle by cycle.
switch_share, field_damage = 0.1, 1e-4


def cycles_with_switching(relative_field_damage):
    damage, cycles = 0.0, 0
    while damage < 1:
        damage += field_damage * relative_field_damage
        damage += field_damage * switch_share / 2   # first reversal
        damage += field_damage * switch_share / 2   # second reversal
        cycles += 1
    return cycles


switch_ratio = (cycles_with_switching(weights.mean())
                / cycles_with_switching(1.0))
assert abs(switch_ratio / ((1 + switch_share) / (1 / R + switch_share))
           - 1) < 1e-3

# Other rate laws; the first three match the logarithmic slope at peak.
power_ratio = ratio_for_law(lambda u: u**x)
root_ratio = ratio_for_law(lambda u: np.exp(2 * x * (np.sqrt(u) - 1)))
reciprocal_ratio = ratio_for_law(lambda u: np.exp(x * (1 - 1 / u)))
sinh_ratio = ratio_for_law(lambda u: np.sinh(x * u))
assert abs(power_ratio - (x + 1)) < 1e-7
assert abs(sinh_ratio - x / np.tanh(x / 2)) < 1e-7

# Zero-temperature Fowler-Nordheim tunnelling; barrier integral checked.
tunnel_barrier, tunnel_mass = 2.0, 0.2
phi_au = tunnel_barrier / hartree_eV
tunnel_exponent = 4 * np.sqrt(2 * tunnel_mass * phi_au**3) / (3 * field_au)
wkb = quad(lambda z: 2 * np.sqrt(max(0.0, 2 * tunnel_mass
           * (phi_au - field_au * z))), 0, phi_au / field_au)[0]
assert abs(wkb / tunnel_exponent - 1) < 1e-6
tunnel_current = (const.e**3 * (peak_MVcm * 1e8)**2
                  / (8 * np.pi * const.h * tunnel_barrier * const.e
                     * tunnel_mass) * np.exp(-tunnel_exponent) * 1e-4)
tunnel_ratio = ratio_for_law(
    lambda u: u**2 * np.exp(tunnel_exponent * (1 - 1 / u)))

# Higher temperature, thinner spot and higher peak field.
hot_temperature = 358.0
hot_x = dipole_nm * peak_MVcm * 0.1 / (kB_eV * hot_temperature)
hot_ratio = ratio_from_waveforms(hot_x)
hot_life = np.exp(peak_barrier / (kB_eV * hot_temperature)) / attempt_rate
thin_x = x / 0.9
thin_ratio = ratio_from_waveforms(thin_x)
thin_life_factor = np.exp(x - thin_x)
high_field = 4.5
high_field_life = 1 / (r0 * np.exp(gamma * high_field))

# Local field with a contribution along the polarization.  A contribution
# opposing it, such as a depolarizing field, can lower the ratio markedly.
coercive, local_shift = 1.0, 0.3           # MV/cm
field = peak_MVcm * tri
rising = np.cos(2 * np.pi * phase) > 0
polarization_sign = np.where(field >= coercive, 1, np.where(
    field <= -coercive, -1, np.where(rising, -1, 1)))
local = np.abs(field + local_shift * polarization_sign)
local_ratio = 1 / np.mean(np.exp(gamma * (local - peak_MVcm - local_shift)))
assert abs(local_ratio / R - 1) < 0.01

# Time-averaged square-wave switching heat; disc on thick silicon.
# The heat comes in bursts at the reversals, so the film is briefly hotter:
# roughly 1 K to tens of kelvin, depending on the switching time.
remanent = 20.0                            # uC/cm2
radius_um, conductivity = 50.0, 1.5        # um, W/(cm K)
heat_flux = (4 * remanent * 1e-6 * peak_MVcm * 1e6
             * thickness_nm * 1e-7 * frequency)
heating = heat_flux * radius_um * 1e-4 / conductivity
heating_rate_change = np.expm1(peak_barrier / kB_eV
                               * (1 / temperature
                                  - 1 / (temperature + heating)))

print(f"Peak exponent x: {x:.1f}")
print(f"Lifetime ratio triangle/square R: {R:.6f}")
print(f"R minus x: {R - x:.3e}")
print(f"Triangle mean rate / peak rate: {1 / R:.6f}")
print(f"Damage share from top 10% of field: {100 * top_share:.1f} %")
print(f"Simulated ratio, period 1.0: {simulated[0]:.3f}")
print(f"Simulated ratio, period 0.5: {simulated[1]:.3f}")
print(f"Film thickness: {thickness_nm:.1f} nm")
print(f"Peak field: {peak_MVcm:.1f} MV/cm")
print(f"Peak voltage: {peak_MVcm * thickness_nm * 0.1:.1f} V")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Frequency: {frequency / 1e3:.0f} kHz")
print(f"Field acceleration g: {gamma:.3f} cm/MV")
print(f"Effective dipole p: {dipole_nm:.3f} e nm")
print(f"Attempt rate (chosen): {attempt_rate:.1e} 1/s")
print(f"Zero-field damage rate r0: {r0:.3e} 1/s")
print(f"Zero-field barrier: {barrier:.3f} eV")
print(f"Barrier at peak field: {peak_barrier:.3f} eV")
print(f"Square lifetime (chosen): {square_life:.3e} s")
print(f"Triangle lifetime: {triangle_life:.5e} s")
print(f"Square cycles to failure: {square_life * frequency:.3e}")
print(f"Triangle cycles to failure: {triangle_life * frequency:.5e}")
print(f"Edge fraction of period: {edge:.2f}")
print(f"Ratio with finite square edges: {edge_ratio:.3f}")
print(f"Switching/square field damage s: {switch_share:.2f}")
print(f"Ratio with switching damage: {switch_ratio:.3f}")
print(f"Ratio, power law: {power_ratio:.3f}")
print(f"Ratio, square-root-field law: {root_ratio:.3f}")
print(f"Ratio, reciprocal-field law: {reciprocal_ratio:.3f}")
print(f"Ratio, hyperbolic-sine law: {sinh_ratio:.5f}")
print(f"Tunnel barrier (chosen): {tunnel_barrier:.1f} eV")
print(f"Tunnel mass (chosen): {tunnel_mass:.2f} electron masses")
print(f"Tunnel exponent at peak: {tunnel_exponent:.2f}")
print(f"Tunnel current at peak: {tunnel_current:.2e} A/cm2")
print(f"Ratio, tunnel-current damage: {tunnel_ratio:.2f}")
print(f"Higher use temperature: {hot_temperature:.0f} K")
print(f"Peak exponent when hot: {hot_x:.3f}")
print(f"Ratio when hot: {hot_ratio:.3f}")
print(f"Square lifetime when hot: {hot_life:.2f} s")
print(f"Ratio at 10% thinner spot: {thin_ratio:.3f}")
print(f"Thin-spot square lifetime factor: {thin_life_factor:.3f}")
print(f"Higher peak field: {high_field:.1f} MV/cm")
print(f"Square lifetime extrapolated to higher field: {high_field_life:.1f} s")
print(f"Coercive field (chosen): {coercive:.1f} MV/cm")
print(f"Field added along polarization: {local_shift:.1f} MV/cm")
print(f"Ratio with field along polarization: {local_ratio:.4f}")
print(f"Remanent polarization (chosen): {remanent:.0f} uC/cm2")
print(f"Capacitor radius (chosen): {radius_um:.0f} um")
print(f"Silicon conductivity (rough): {conductivity:.1f} W/(cm K)")
print(f"Mean square-wave switching heat flux: {heat_flux:.1f} W/cm2")
print(f"Time-averaged central temperature rise: {heating:.3f} K")
print(f"Peak-rate increase by mean heating: {100 * heating_rate_change:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Peak exponent x: 10.0
Lifetime ratio triangle/square R: 10.000454
R minus x: 4.540e-04
Triangle mean rate / peak rate: 0.099995
Damage share from top 10% of field: 63.2 %
Simulated ratio, period 1.0: 9.998
Simulated ratio, period 0.5: 10.000
Film thickness: 10.0 nm
Peak field: 3.0 MV/cm
Peak voltage: 3.0 V
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Frequency: 100 kHz
Field acceleration g: 3.333 cm/MV
Effective dipole p: 0.862 e nm
Attempt rate (chosen): 1.0e+13 1/s
Zero-field damage rate r0: 4.540e-09 1/s
Zero-field barrier: 1.270 eV
Barrier at peak field: 1.012 eV
Square lifetime (chosen): 1.000e+04 s
Triangle lifetime: 1.00005e+05 s
Square cycles to failure: 1.000e+09
Triangle cycles to failure: 1.00005e+10
Edge fraction of period: 0.10
Ratio with finite square edges: 9.100
Switching/square field damage s: 0.10
Ratio with switching damage: 5.500
Ratio, power law: 11.000
Ratio, square-root-field law: 10.526
Ratio, reciprocal-field law: 11.853
Ratio, hyperbolic-sine law: 10.00091
Tunnel barrier (chosen): 2.0 eV
Tunnel mass (chosen): 0.20 electron masses
Tunnel exponent at peak: 28.80
Tunnel current at peak: 1.08e-05 A/cm2
Ratio, tunnel-current damage: 32.69
Higher use temperature: 358 K
Peak exponent when hot: 8.380
Ratio when hot: 8.382
Square lifetime when hot: 17.61 s
Ratio at 10% thinner spot: 11.111
Thin-spot square lifetime factor: 0.329
Higher peak field: 4.5 MV/cm
Square lifetime extrapolated to higher field: 67.4 s
Coercive field (chosen): 1.0 MV/cm
Field added along polarization: 0.3 MV/cm
Ratio with field along polarization: 10.0057
Remanent polarization (chosen): 20 uC/cm2
Capacitor radius (chosen): 50 um
Silicon conductivity (rough): 1.5 W/(cm K)
Mean square-wave switching heat flux: 24.0 W/cm2
Time-averaged central temperature rise: 0.080 K
Peak-rate increase by mean heating: 1.05 %
ALL CHECKS PASSED
```
